# Active Dopants in Equilibrium with Inactive Dimers: a program that tests the result

```python
"""
Result under test: dopants that are either active monomers (density n) or
inactive dimers (density d = K n^2), with total density N = n + 2 d, obey
    n = (-1 + sqrt(1 + 8 K N)) / (4 K).
For K = 1e-20 cm^3 and N = 3e20 cm^-3 this gives exactly n = 1e20 cm^-3.
K: association constant; T: temperature as an energy; E: dimer binding energy;
v: volume per lattice site. Lengths are in angstrom (A), energies in eV.
"""
import numpy as np
import sympy as sp
from scipy.constants import angstrom, centi
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

per_A3_to_per_cm3 = (centi / angstrom) ** 3
K = 1e-20 * per_A3_to_per_cm3
N = 3e20 / per_A3_to_per_cm3


def monomer_density(total, constant):
    return (-1 + np.sqrt(1 + 8 * constant * total)) / (4 * constant)


n = monomer_density(N, K)
d = (N - n) / 2

# Exact roots of the atom balance, in rational arithmetic.
x = sp.symbols("x", real=True)
K_exact = sp.Integer(10) ** 4
N_exact = sp.Rational(3, 10**4)
roots = sorted(sp.solve(x + 2 * K_exact * x**2 - N_exact, x))
assert len(roots) == 2 and roots[0] < 0
assert roots[1] == sp.Rational(1, 10**4)
assert abs(n / float(roots[1]) - 1) < 1e-12


# Free-energy minimum in scaled densities (multiplied by K).
# electron_terms = 1 adds an ideal electron gas of density equal to n.
def minimum_monomers(scaled_total, electron_terms):
    def free_energy(dimers):
        monomers = scaled_total - 2 * dimers
        ideal_monomers = monomers * (np.log(monomers) - 1)
        ideal_dimers = dimers * (np.log(dimers) - 1)
        return (1 + electron_terms) * ideal_monomers + ideal_dimers

    found = minimize_scalar(
        free_energy,
        bounds=(1e-12, scaled_total / 2 - 1e-12),
        method="bounded",
        options={"xatol": 1e-10},
    )
    return scaled_total - 2 * found.x


for scaled_total in (0.3, 3.0, 6.0, 40.0):
    from_minimum = minimum_monomers(scaled_total, 0)
    from_formula = monomer_density(scaled_total, 1.0)
    assert abs(from_minimum / from_formula - 1) < 1e-6

# Reaction that also consumes two electrons: scaled law d = n^4.
electron_law = {}
for scaled_total in (3.0, 6.0):
    root = brentq(lambda y: y + 2 * y**4 - scaled_total, 0, scaled_total)
    assert abs(minimum_monomers(scaled_total, 1) / root - 1) < 1e-6
    electron_law[scaled_total] = root / K
assert abs(electron_law[3.0] / n - 1) < 1e-10
n_double = monomer_density(2 * N, K)
assert electron_law[6.0] < 0.9 * n_double


# Canonical sum over every possible number of dimers.
def canonical_monomers(dopants):
    volume = dopants / N
    m = np.arange(dopants // 2 + 1)
    free = dopants - 2 * m
    log_weight = (free * np.log(volume) + m * np.log(K * volume)
                  - gammaln(free + 1) - gammaln(m + 1))
    weight = np.exp(log_weight - log_weight.max())
    return np.sum(weight * free) / np.sum(weight)


fractions = {size: canonical_monomers(size) / size for size in (30, 300, 3000)}
errors = [abs(fractions[size] - n / N) for size in (30, 300, 3000)]
assert errors[0] > errors[1] > errors[2]
assert errors[2] < 1e-4

# Marginal activation from a finite difference.
step = 1e-4 * N
slope = (monomer_density(N + step, K) - monomer_density(N - step, K)) / (2 * step)
assert abs(slope - 1 / (1 + 4 * K * n)) < 1e-6


# Limiting laws against numerical roots of the scaled atom balance.
def balance_root(scaled_total):
    return brentq(lambda y: y + 2 * y**2 - scaled_total, 0, scaled_total,
                  xtol=1e-15)


weak, strong = 1e-3, 1e4
assert abs(balance_root(weak) / (weak * (1 - 2 * weak)) - 1) < 1e-5
# The next term of the strong limit is a relative shift of about 0.35 percent.
assert abs(balance_root(strong) / np.sqrt(strong / 2) - 1) < 5e-3

# Binding energy for K, checked by all pairs on a periodic diamond lattice.
v = 20.0
T = 0.1
E = T * np.log(K / (2 * v))
cells = 5
box = 4 * cells
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
basis = np.vstack([fcc, fcc + 1])
corners = 4 * np.array(list(np.ndindex(cells, cells, cells)))
sites = (corners[:, None, :] + basis[None, :, :]).reshape(-1, 3)
difference = sites[:, None, :] - sites[None, :, :]
difference = (difference + box // 2) % box - box // 2
distance_squared = np.sum(difference**2, axis=2)
pair_distances = distance_squared[np.triu_indices(len(sites), 1)]
bonds = np.count_nonzero(pair_distances == pair_distances.min())
separate = len(pair_distances) - bonds
bound_to_free = bonds * np.exp(E / T) / separate
K_counted = bound_to_free * len(sites) * v / 2
# Site exclusion on the finite lattice shifts the count by about 5/sites.
assert abs(K_counted / K - 1) < 0.01

# Result of forgetting that a dimer holds two dopants.
n_wrong = brentq(lambda y: y + K * y**2 - N, 0, N, xtol=1e-16)
assert n_wrong > 1.2 * n

print(f"association constant K = {K:.4e} A^3")
print(f"total dopant density N = {N:.4e} A^-3")
print(f"product K N = {K * N:.4f} (no unit)")
print(f"square root of 1 + 8 K N = {np.sqrt(1 + 8 * K * N):.4f} (no unit)")
print(f"exact positive root = {roots[1]} A^-3")
print(f"exact rejected root = {roots[0]} A^-3")
print(f"monomer density n = {n:.4e} A^-3")
print(f"monomer density n, converted = {n * per_A3_to_per_cm3:.4e} cm^-3")
print(f"dimer density d = {d:.4e} A^-3")
print(f"dimer density d, converted = {d * per_A3_to_per_cm3:.4e} cm^-3")
print(f"product K n = {K * n:.4f} (no unit)")
print(f"active fraction n/N = {n / N:.6f} (no unit)")
print(f"inactive fraction 2d/N = {2 * d / N:.6f} (no unit)")
print(f"marginal activation dn/dN = {slope:.4f} (no unit)")
for size, fraction in fractions.items():
    print(f"canonical active fraction, {size} dopants = {fraction:.6f} (no unit)")
print(f"doubled total density = {2 * N:.4e} A^-3")
print(f"monomers at doubled total, constant K = {n_double:.4e} A^-3")
print(f"monomers at doubled total, electron law = {electron_law[6.0]:.4e} A^-3")
print(f"monomers if the factor 2 is forgotten = {n_wrong:.4e} A^-3")
print(f"model volume per site v = {v:.1f} A^3")
print(f"model temperature T = {T:.3f} eV")
print(f"ratio K/(2v) = {K / (2 * v):.2f} (no unit)")
print(f"binding energy E = {E:.4f} eV")
print(f"dopants per lattice site N v = {N * v:.4f} (no unit)")
print(f"sites in the pair count = {len(sites)} (count)")
print(f"bonds in the pair count = {bonds} (count)")
print(f"K from the pair count = {K_counted:.4e} A^3")
print("all assertions hold")
```

It prints:

```
association constant K = 1.0000e+04 A^3
total dopant density N = 3.0000e-04 A^-3
product K N = 3.0000 (no unit)
square root of 1 + 8 K N = 5.0000 (no unit)
exact positive root = 1/10000 A^-3
exact rejected root = -3/20000 A^-3
monomer density n = 1.0000e-04 A^-3
monomer density n, converted = 1.0000e+20 cm^-3
dimer density d = 1.0000e-04 A^-3
dimer density d, converted = 1.0000e+20 cm^-3
product K n = 1.0000 (no unit)
active fraction n/N = 0.333333 (no unit)
inactive fraction 2d/N = 0.666667 (no unit)
marginal activation dn/dN = 0.2000 (no unit)
canonical active fraction, 30 dopants = 0.336021 (no unit)
canonical active fraction, 300 dopants = 0.333600 (no unit)
canonical active fraction, 3000 dopants = 0.333360 (no unit)
doubled total density = 6.0000e-04 A^-3
monomers at doubled total, constant K = 1.5000e-04 A^-3
monomers at doubled total, electron law = 1.2419e-04 A^-3
monomers if the factor 2 is forgotten = 1.3028e-04 A^-3
model volume per site v = 20.0 A^3
model temperature T = 0.100 eV
ratio K/(2v) = 250.00 (no unit)
binding energy E = 0.5521 eV
dopants per lattice site N v = 0.0060 (no unit)
sites in the pair count = 1000 (count)
bonds in the pair count = 2000 (count)
K from the pair count = 1.0050e+04 A^3
all assertions hold
```
